**Contact theorem for a planar charged wall, tested by direct integration of the force balances**

The result under test is $n(0)-n_b=\sigma^2/(2\varepsilon kT)$, where $n$ is the total ion density, $n_b$ its bulk value, $\sigma$ the wall charge per area, $\varepsilon$ the permittivity of the solution and $kT$ the thermal energy. The program integrates Poisson's equation and the force balance of each species from the far tail to the wall, without assuming the Boltzmann law or the first integral. It asserts the contact excess for four combinations of salt and wall charge, the local balance along the profile, the total force on the ion cloud and the closed-form wall potential. It also asserts that between two equal walls the theorem refers to the midplane density, and it tests the contact formulas with finite ion size and with an image force. For a silver electrode with 3 µC/cm² in 10 mmol/L sodium fluoride, the output shows an excess of 0.1575 nm⁻³ and a contact density 14 times the bulk value. In the Bikerman lattice model, ion size changes the contact density by −2.8 %. The image force raises it by 29 % if the permittivity of water holds right up to the metal and the screening is that of the bulk salt. A compact layer of relative permittivity 10 next to the metal can make the image force near the wall repulsive, and the contact density then falls instead.

## Numerical check

```python
"""Contact theorem for a planar charged wall in an electrolyte.

Result under test:  n(0) - n_bulk = sigma^2 / (2 eps kT)
n     : total number density of ions, summed over all species
sigma : wall charge per area, with no electric field behind the wall
eps   : absolute permittivity of the solution;  kT : thermal energy

Working units: nm, elementary charges, kT. With the Bjerrum length
lB = e^2/(4 pi eps kT), the right side is 2 pi lB sigma^2.
State along the normal x: y = e psi/kT, g = dy/dx, and the densities n_i.
The species force balances are integrated directly; neither the Boltzmann
law nor the first integral of the Poisson-Boltzmann equation is assumed.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, simpson, quad
from scipy.optimize import brentq

# Inputs: rough typical values for silver in dilute aqueous sodium fluoride
temperature = 298.15            # K
eps_rel = 78.4                  # water
salt_molar = 0.010              # mol/L
sigma_si = 0.030                # C/m^2
ion_diameter = 0.70             # nm, hydrated ion
eps_rel_compact = 10.0          # ion-free layer next to the metal
saturation_field = 7.0e7        # V/m, scale of dielectric saturation

kT = const.k * temperature
eps = eps_rel * const.epsilon_0
lB = const.e**2 / (4 * np.pi * eps * kT) * 1e9
sigma = sigma_si / const.e * 1e-18
per_molar = const.N_A * 1e-24   # nm^-3 for 1 mol/L
n0 = salt_molar * per_molar
TAIL = 1e-6                     # reduced potential where integration starts


def no_force(x):
    return 0.0


def slopes(x, state, z, energy_slope):
    """Poisson equation and the force balance of each species."""
    g, n = state[1], state[2:]
    dn = -n * (z * g + energy_slope(x))
    return np.concatenate(([g, -4 * np.pi * lB * np.dot(z, n)], dn))


def inverse_debye(z, bulk):
    return np.sqrt(4 * np.pi * lB * np.dot(z**2, bulk))


def tail_state(z, bulk, sign):
    """Linear decaying solution far from the wall."""
    y = sign * TAIL
    return np.concatenate(([y, -inverse_debye(z, bulk) * y],
                           bulk * (1 - z * y)))


def integrate_to_wall(start, z, charge, reach):
    """Go towards the wall until the field obeys Gauss's law there."""
    def gauss(x, state, *unused):
        return state[1] + 4 * np.pi * lB * charge
    gauss.terminal = True
    run = solve_ivp(slopes, (0.0, -reach), start, method="DOP853",
                    args=(z, no_force), events=gauss, dense_output=True,
                    rtol=1e-10, atol=1e-14)
    assert run.status == 1, "wall condition was not reached"
    return run, run.t_events[0][0], run.y_events[0][0]


def single_wall(z, bulk, charge):
    reach = 40 / inverse_debye(z, bulk)
    start = tail_state(z, bulk, np.sign(charge))
    return integrate_to_wall(start, z, charge, reach)


theorem_excess = sigma_si**2 / (2 * eps * kT) * 1e-27   # nm^-3, from SI

# Several salts and both signs of the wall charge
one_one = np.array([1.0, -1.0])
cases = [
    ("1:1, 10 mmol/L, sigma > 0", one_one, np.array([n0, n0]), sigma),
    ("1:1, 100 mmol/L, sigma > 0", one_one, 10 * np.array([n0, n0]), sigma),
    ("2:1, 10 mmol/L, sigma > 0", np.array([2.0, -1.0]),
     np.array([n0, 2 * n0]), sigma),
    ("2:1, 10 mmol/L, sigma < 0", np.array([2.0, -1.0]),
     np.array([n0, 2 * n0]), -sigma),
]
salt_rows = []
for name, z, bulk, charge in cases:
    wall = single_wall(z, bulk, charge)[2]
    excess = wall[2:].sum() - bulk.sum()
    assert abs(excess / theorem_excess - 1) < 1e-6, name
    boltzmann = bulk * np.exp(-z * wall[0])
    assert np.allclose(wall[2:], boltzmann, rtol=1e-5, atol=1e-10), name
    salt_rows.append((name, wall[2:].sum(), excess))

# The example: profile, local balance and total force on the ion cloud
bulk = np.array([n0, n0])
kappa = inverse_debye(one_one, bulk)
run, x_wall, wall = single_wall(one_one, bulk, sigma)
contact = wall[2:].sum()
distance = -x_wall * np.linspace(0, 1, 4001)**2
profile = run.sol(x_wall + distance)
density_excess = profile[2:].sum(axis=0) - 2 * n0
field_term = profile[1]**2 / (8 * np.pi * lB)
assert np.max(np.abs(density_excess - field_term)) < 1e-6 * theorem_excess
cloud_force = simpson(-(one_one @ profile[2:]) * profile[1], x=distance)
assert abs(cloud_force / theorem_excess + 1) < 1e-5
y_closed = 2 * np.arcsinh(np.sqrt(theorem_excess / (4 * n0)))
assert abs(wall[0] / y_closed - 1) < 1e-6

# Two equal walls: the field-free reference is the midplane
y_mid = 1.0
mid_densities = bulk * np.exp(-one_one * y_mid)
start = np.concatenate(([y_mid, 0.0], mid_densities))
_, x_plate, plate = integrate_to_wall(start, one_one, sigma, 40 / kappa)
over_mid = plate[2:].sum() - mid_densities.sum()
over_reservoir = plate[2:].sum() - 2 * n0
assert abs(over_mid / theorem_excess - 1) < 1e-6
assert over_reservoir > 1.01 * theorem_excess

# Neglected effect: ion size, Bikerman lattice model
cell = ion_diameter**3
filling = 2 * n0 * cell


def crowding(y):
    return 1 + 2 * filling * np.sinh(y / 2)**2


def lattice_stress(y_end):
    return quad(lambda y: 2 * n0 * np.sinh(y) / crowding(y), 0, y_end,
                epsabs=1e-13, epsrel=1e-11)[0]


y_lattice = brentq(lambda y: lattice_stress(y) - theorem_excess, 0.1, 12,
                   xtol=1e-12)
lattice_numeric = 2 * n0 * np.cosh(y_lattice) / crowding(y_lattice)
lattice_contact = (1 - (1 - filling) * np.exp(-cell * theorem_excess)) / cell
assert abs(lattice_numeric / lattice_contact - 1) < 1e-7

# Neglected effect: attraction of each ion to its screened image in the metal,
# for water's permittivity right up to the metal and bulk screening; a compact
# layer of low permittivity can reverse the sign
closest = ion_diameter / 2


def image_energy(x):
    h = x + closest
    return -lB * np.exp(-2 * kappa * h) / (4 * h)


def image_slope(x):
    h = x + closest
    return lB * np.exp(-2 * kappa * h) / (4 * h) * (1 / h + 2 * kappa)


def run_with_image(length):
    return solve_ivp(slopes, (length, 0.0), tail_state(one_one, bulk, 1.0),
                     method="DOP853", args=(one_one, image_slope),
                     dense_output=True, rtol=1e-10, atol=1e-14)


def gauss_mismatch(length):
    return run_with_image(length).y[1, -1] + 4 * np.pi * lB * sigma


length = brentq(gauss_mismatch, -x_wall - 0.6, -x_wall + 0.1, xtol=1e-11)
image_run = run_with_image(length)
image_contact = image_run.y[2:, -1].sum()
grid = length * np.linspace(0, 1, 6001)**2
image_density = image_run.sol(grid)[2:].sum(axis=0)
image_term = simpson(image_density * image_slope(grid), x=grid)
image_excess = image_contact - 2 * n0
assert abs(image_excess / (theorem_excess + image_term) - 1) < 1e-5

# Other neglected effects
field = sigma_si / eps
ratio = field / saturation_field
langevin = 3 * (1 / np.tanh(ratio) - 1 / ratio) / ratio
coupling = 2 * np.pi * lB**2 * sigma
gouy_length = 1 / (2 * np.pi * lB * sigma)
compact_drop = (sigma_si * closest * 1e-9
                / (eps_rel_compact * const.epsilon_0))
thermal_mV = kT / const.e * 1e3

print("INPUTS (rough typical values)")
print(f"temperature = {temperature:.2f} K")
print(f"relative permittivity of water = {eps_rel:.1f}")
print(f"salt concentration = {salt_molar * 1e3:.1f} mmol/L")
print(f"wall charge = {sigma_si * 100:.2f} uC/cm2")
print(f"hydrated ion diameter = {ion_diameter:.2f} nm")
print(f"compact-layer relative permittivity = {eps_rel_compact:.1f}")
print(f"saturation field scale = {saturation_field / 1e8:.2f} MV/cm")
print("EXAMPLE")
print(f"thermal voltage kT/e = {thermal_mV:.3f} mV")
print(f"Bjerrum length = {lB:.4f} nm")
print(f"Debye length = {1 / kappa:.3f} nm")
print(f"wall charge = {sigma:.4f} e/nm2")
print(f"field at wall = {field / 1e8:.4f} MV/cm")
print(f"pull on ion cloud sigma^2/(2 eps) = "
      f"{sigma_si**2 / (2 * eps) / 1e3:.1f} kPa")
print(f"bulk total density = {2 * n0:.5f} nm^-3")
print(f"excess from theorem = {theorem_excess:.5f} nm^-3")
print(f"excess from integration = {contact - 2 * n0:.5f} nm^-3")
print(f"excess from theorem = {theorem_excess / per_molar:.4f} mol/L")
print(f"contact total density = {contact:.5f} nm^-3")
print(f"contact total density = {contact / per_molar:.4f} mol/L")
print(f"contact / bulk total density = {contact / (2 * n0):.2f}")
print(f"contact fluoride density = {wall[3]:.5f} nm^-3")
print(f"contact sodium density = {wall[2]:.6f} nm^-3")
print(f"contact potential = {wall[0] * thermal_mV:.2f} mV")
print(f"force on cloud / kT by quadrature = {cloud_force:.5f} nm^-3")
print("PROFILE: distance, density excess, eps E^2/(2 kT)")
for d in (0.0, 1.0, 3.0, 6.0):
    s = run.sol(x_wall + d)
    print(f"{d:.1f} nm: {s[2:].sum() - 2 * n0:.6f} nm^-3, "
          f"{s[1]**2 / (8 * np.pi * lB):.6f} nm^-3")
print("SALTS AT EQUAL |sigma|: contact density, excess")
for name, total, excess in salt_rows:
    print(f"{name}: {total:.5f}, {excess:.5f} nm^-3")
print("TWO EQUAL WALLS")
print(f"gap = {-2 * x_plate:.3f} nm, midplane y = {y_mid:.1f}")
print(f"wall minus midplane density = {over_mid:.5f} nm^-3")
print(f"wall minus reservoir density = {over_reservoir:.5f} nm^-3")
print("NEGLECTED EFFECTS")
print(f"contact density with ion size = {lattice_contact:.5f} nm^-3")
print(f"change by ion size = {100 * (lattice_contact / contact - 1):.1f} %")
print(f"permittivity change at wall = {100 * (langevin - 1):.1f} %")
print(f"image energy at contact = {image_energy(0.0):.3f} kT")
print(f"image term in contact density = {image_term:.5f} nm^-3")
print(f"contact density with image = {image_contact:.5f} nm^-3")
print(f"change by image = {100 * (image_contact / contact - 1):.1f} %")
print(f"coupling parameter = {coupling:.3f} (no unit)")
print(f"Gouy-Chapman length = {gouy_length:.3f} nm")
print(f"compact-layer voltage = {compact_drop * 1e3:.0f} mV")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS (rough typical values)
temperature = 298.15 K
relative permittivity of water = 78.4
salt concentration = 10.0 mmol/L
wall charge = 3.00 uC/cm2
hydrated ion diameter = 0.70 nm
compact-layer relative permittivity = 10.0
saturation field scale = 0.70 MV/cm
EXAMPLE
thermal voltage kT/e = 25.693 mV
Bjerrum length = 0.7149 nm
Debye length = 3.040 nm
wall charge = 0.1872 e/nm2
field at wall = 0.4322 MV/cm
pull on ion cloud sigma^2/(2 eps) = 648.3 kPa
bulk total density = 0.01204 nm^-3
excess from theorem = 0.15748 nm^-3
excess from integration = 0.15748 nm^-3
excess from theorem = 0.2615 mol/L
contact total density = 0.16953 nm^-3
contact total density = 0.2815 mol/L
contact / bulk total density = 14.08
contact fluoride density = 0.16931 nm^-3
contact sodium density = 0.000214 nm^-3
contact potential = 85.72 mV
force on cloud / kT by quadrature = -0.15748 nm^-3
PROFILE: distance, density excess, eps E^2/(2 kT)
0.0 nm: 0.157482 nm^-3, 0.157482 nm^-3
1.0 nm: 0.040413 nm^-3, 0.040413 nm^-3
3.0 nm: 0.007133 nm^-3, 0.007133 nm^-3
6.0 nm: 0.000883 nm^-3, 0.000883 nm^-3
SALTS AT EQUAL |sigma|: contact density, excess
1:1, 10 mmol/L, sigma > 0: 0.16953, 0.15748 nm^-3
1:1, 100 mmol/L, sigma > 0: 0.27792, 0.15748 nm^-3
2:1, 10 mmol/L, sigma > 0: 0.17555, 0.15748 nm^-3
2:1, 10 mmol/L, sigma < 0: 0.17555, 0.15748 nm^-3
TWO EQUAL WALLS
gap = 9.719 nm, midplane y = 1.0
wall minus midplane density = 0.15748 nm^-3
wall minus reservoir density = 0.16402 nm^-3
NEGLECTED EFFECTS
contact density with ion size = 0.16471 nm^-3
change by ion size = -2.8 %
permittivity change at wall = -2.5 %
image energy at contact = -0.406 kT
image term in contact density = 0.04976 nm^-3
contact density with image = 0.21928 nm^-3
change by image = 29.4 %
coupling parameter = 0.601 (no unit)
Gouy-Chapman length = 1.189 nm
compact-layer voltage = 119 mV
ALL CHECKS PASSED
```
